\section*{Gilbert or Explicit Form: Entering Spin-Orbit Torque Coefficients in Spin Dynamics}

\section{A magnet with a field-like torque alone}

When an electronic-structure program passes computed torques and damping to a spin-dynamics module, a choice has to be made: do the torque coefficients belong to the Gilbert equation, or to the explicit equation that is stepped in time? The simplest case shows that the two sets of numbers differ.

Let $\mathbf m$ be the unit vector along the magnetization of a single-domain magnet, $\mathbf p$ a fixed unit vector (the spin polarization), $\gamma>0$ the gyromagnetic ratio and $\alpha$ the Gilbert damping. Suppose that a field-like torque of strength $b$, in tesla, is the only drive:
\begin{equation}
\dot{\mathbf m}=-\gamma b\,\mathbf m\times\mathbf p+\alpha\,\mathbf m\times\dot{\mathbf m}.
\end{equation}
This is a damped magnet in a field $b\mathbf p$. Use spherical angles with $\mathbf p$ as polar axis, so that $\mathbf m\times\mathbf e_\theta=\mathbf e_\phi$ and $\mathbf m\times\mathbf e_\phi=-\mathbf e_\theta$. Since $\mathbf p=\cos\theta\,\mathbf m-\sin\theta\,\mathbf e_\theta$,
\begin{equation}
\mathbf m\times\mathbf p=-\sin\theta\,\mathbf e_\phi,\qquad
\mathbf m\times(\mathbf m\times\mathbf p)=\sin\theta\,\mathbf e_\theta .
\end{equation}
With $\dot{\mathbf m}=\dot\theta\,\mathbf e_\theta+\sin\theta\,\dot\phi\,\mathbf e_\phi$, the two components of the equation are
\begin{equation}
\dot\theta=-\alpha\sin\theta\,\dot\phi,\qquad
\sin\theta\,\dot\phi=\gamma b\sin\theta+\alpha\dot\theta .
\end{equation}
Inserting the first into the second gives $(1+\alpha^2)\dot\phi=\gamma b$, and therefore
\begin{equation}
\dot\phi=\frac{\gamma b}{1+\alpha^2},\qquad
\dot\theta=-\frac{\alpha\gamma b}{1+\alpha^2}\sin\theta .
\end{equation}
For $b>0$ the magnet precesses about $\mathbf p$ and spirals towards it. The motion in $\theta$ equals $-\gamma\,[\alpha b/(1+\alpha^2)]\,\mathbf m\times(\mathbf m\times\mathbf p)$, which has the form of a damping-like torque. An explicit equation must therefore contain a damping-like coefficient $\alpha b/(1+\alpha^2)$, although the Gilbert equation contains none. If it is left out, $\mathbf m$ circles at constant $\theta$ and never relaxes.

\section{Both torques and an anisotropy field}

Now add a damping-like torque of strength $a$ and a field $\mathbf B(\mathbf m)$ from anisotropy and demagnetization. The sign convention is
\begin{equation}
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}
-\gamma a\,\mathbf m\times(\mathbf m\times\mathbf p)-\gamma b\,\mathbf m\times\mathbf p .
\label{gilbert}
\end{equation}
The damping is a scalar, and $a$ and $b$ do not depend on the direction of $\mathbf m$. Every term on the right is perpendicular to $\mathbf m$, so $\mathbf m\cdot\dot{\mathbf m}=0$ and the length stays one.

The velocity stands on both sides. To isolate it, collect the drives in one effective field,
\begin{equation}
\mathbf H=\mathbf B+b\,\mathbf p+a\,\mathbf m\times\mathbf p,\qquad
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf H+\alpha\,\mathbf m\times\dot{\mathbf m}.
\label{short}
\end{equation}
Take the cross product of $\mathbf m$ with this equation. Because $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=\mathbf m(\mathbf m\cdot\dot{\mathbf m})-\dot{\mathbf m}=-\dot{\mathbf m}$,
\begin{equation}
\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf H)-\alpha\dot{\mathbf m}.
\end{equation}
Put this into the last term of (\ref{short}) and move $-\alpha^2\dot{\mathbf m}$ to the left:
\begin{equation}
(1+\alpha^2)\dot{\mathbf m}=-\gamma\left[\mathbf m\times\mathbf H+\alpha\,\mathbf m\times(\mathbf m\times\mathbf H)\right].
\label{ll}
\end{equation}
It remains to insert $\mathbf H$. The vector $\mathbf m\times\mathbf p$ is perpendicular to $\mathbf m$, so crossing it twice with $\mathbf m$ reverses it: $\mathbf m\times[\mathbf m\times(\mathbf m\times\mathbf p)]=-\mathbf m\times\mathbf p$. Hence
\begin{align}
\mathbf m\times\mathbf H&=\mathbf m\times\mathbf B+b\,\mathbf m\times\mathbf p+a\,\mathbf m\times(\mathbf m\times\mathbf p),\\
\mathbf m\times(\mathbf m\times\mathbf H)&=\mathbf m\times(\mathbf m\times\mathbf B)+b\,\mathbf m\times(\mathbf m\times\mathbf p)-a\,\mathbf m\times\mathbf p .
\end{align}
Collecting the two torque directions gives the explicit form
\begin{equation}
\dot{\mathbf m}=-\frac{\gamma}{1+\alpha^2}\left[\mathbf m\times\mathbf B+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B)\right]
-\gamma A\,\mathbf m\times(\mathbf m\times\mathbf p)-\gamma F\,\mathbf m\times\mathbf p,
\label{explicit}
\end{equation}
\begin{equation}
A=\frac{a+\alpha b}{1+\alpha^2},\qquad F=\frac{b-\alpha a}{1+\alpha^2}.
\label{AF}
\end{equation}
The inverse has no denominators. Forming $A-\alpha F$ cancels the terms in $b$ and leaves $(1+\alpha^2)a/(1+\alpha^2)$; $F+\alpha A$ works likewise. Thus
\begin{equation}
a=A-\alpha F,\qquad b=F+\alpha A .
\label{inverse}
\end{equation}

For small damping $A=a+\alpha b+O(\alpha^2)$ and $F=b-\alpha a+O(\alpha^2)$. The mixing is of first order and has opposite signs in the two coefficients; the common factor $1/(1+\alpha^2)$ matters at second order. No new torque has appeared: (\ref{gilbert}) and (\ref{explicit}) describe the same motion.

\section{Numerical verification of the mixing}

Equation (\ref{gilbert}) is linear in $\dot{\mathbf m}$, so it can be solved at given $\mathbf m$ as a $3\times3$ linear system, without the algebra above. For 200 random directions, $\alpha$ between 0 and 1.5, and $a$ and $b$ drawn with a spread of 1~T, the solution agreed with (\ref{explicit}) to $1.3\times10^{-15}$~T after division by $\gamma$.

To see the mixing itself, set $\mathbf B=0$ and project the solved velocity on the two perpendicular vectors $\mathbf m\times(\mathbf m\times\mathbf p)$ and $\mathbf m\times\mathbf p$. For $a=-10.962$~mT and $b=-21.923$~mT, central differences about $\alpha=0$ gave
\begin{equation}
\frac{dA}{d\alpha}=-21.923\ \text{mT}=b,\qquad \frac{dF}{d\alpha}=10.962\ \text{mT}=-a .
\end{equation}
What remains after subtracting the first-order formulas fell by a factor 3.999 when $\alpha$ was halved from 0.02 to 0.01, as a quadratic remainder should. At $\alpha=0.02$ the coefficients are
\begin{equation}
A=\frac{-10.962-0.438}{1.0004}=-11.395\ \text{mT},\qquad
F=\frac{-21.923+0.219}{1.0004}=-21.695\ \text{mT}.
\end{equation}
These digits serve to check the algebra; no device is known so finely. The damping-like coefficient changes by 4\,\% of $a$, the field-like one by 1\,\% of $b$, because here $b=2a$.

The orders carry over to trajectories. Call the equation \emph{unmixed} if $A$ and $F$ are replaced by $a/(1+\alpha^2)$ and $b/(1+\alpha^2)$. Its coefficients are wrong by amounts proportional to $\alpha$, so over a fixed time the path is wrong by order $\alpha$ when $\alpha$ is small enough. With $a+\alpha b$ and $b-\alpha a$ the error is of order $\alpha^2$. Paths of 0.3~ns were started along $(0.3,0.9,0.1)$ with the same $a$ and $b$ and the anisotropy fields of the example below. Halving $\alpha$ from 0.0002 to 0.0001 reduced the root-mean-square deviation from the full equation by 1.976 in the unmixed case and by 3.997 in the first-order case.

The words ``small enough'' matter. The unmixed deviation at the end point alone fell by 1.406, not 2, between $\alpha=0.002$ and $0.001$, and by 1.932 between 0.0002 and 0.0001. Higher orders in $\alpha$ are thus already visible at 0.002 on this large-angle motion. They act mainly along the path, as a shift in the phase of the motion: divided by $\alpha$, the part of the end-point deviation along the path falls from 1.43 at $\alpha=10^{-5}$ to 0.63 at 0.002, while the part across it changes only from 0.33 to 0.37. This picture does not extend to $\alpha=0.02$, where the same two parts are 0.025 and 0.77. A trajectory error found at very small damping should not be scaled linearly to $\alpha=0.02$.

\section{The time step}

Compute $A$ and $F$ once for each set $(a,b,\alpha)$; if the current varies in time, update them with it. Write the right side of (\ref{explicit}) as $\mathbf f(\mathbf m)$. With a time step $h$, a fourth-order Runge--Kutta step is
\begin{align}
\mathbf k_1&=\mathbf f(\mathbf m),\qquad \mathbf k_2=\mathbf f(\mathbf m+\tfrac h2\mathbf k_1),\\
\mathbf k_3&=\mathbf f(\mathbf m+\tfrac h2\mathbf k_2),\qquad \mathbf k_4=\mathbf f(\mathbf m+h\mathbf k_3),\\
\mathbf m_{\rm new}&=\frac{\mathbf m+\tfrac h6(\mathbf k_1+2\mathbf k_2+2\mathbf k_3+\mathbf k_4)}
{\left|\mathbf m+\tfrac h6(\mathbf k_1+2\mathbf k_2+2\mathbf k_3+\mathbf k_4)\right|}.
\end{align}
This is for a drive that is constant during the step. The division removes a small drift: a finite step does not keep the length exactly, although $\mathbf f$ is perpendicular to $\mathbf m$.

From the same start, with the same torques and $\alpha=0.02$, the result after 1~ns was compared with an adaptive integration that solved the implicit system at each evaluation. The error in $\mathbf m$ was $6.15\times10^{-7}$ for $h=2$~ps and $3.82\times10^{-8}$ for 1~ps, a ratio of 16 and hence fourth order. A small step error says nothing about the choice of coefficients: the unmixed equation can be integrated just as accurately, to the wrong path.

\section{Effect on the instability threshold}

Let $\mathbf p=\hat{\mathbf y}$ be the in-plane easy axis of a thin film, with
\begin{equation}
\mathbf B=B_k m_y\hat{\mathbf y}-B_d m_z\hat{\mathbf z},
\end{equation}
where $B_k$ is the in-plane anisotropy field and $B_d$ the effective demagnetizing field. The state $\mathbf m=+\mathbf p$ is a rest point. To find when it becomes unstable, put $\mathbf m=(u,1,w)$ and keep first order in $u$ and $w$:
\begin{align}
\mathbf m\times\mathbf B&=(-(B_k+B_d)w,\,0,\,B_ku), & \mathbf m\times\mathbf p&=(-w,0,u),\\
\mathbf m\times(\mathbf m\times\mathbf B)&=(B_ku,\,0,\,(B_k+B_d)w), & \mathbf m\times(\mathbf m\times\mathbf p)&=(u,0,w).
\end{align}
With $\tilde A=a+\alpha b$ and $\tilde F=b-\alpha a$, equation (\ref{explicit}) becomes
\begin{align}
\frac{1+\alpha^2}{\gamma}\,\dot u&=-(\alpha B_k+\tilde A)\,u+(B_k+B_d+\tilde F)\,w,\\
\frac{1+\alpha^2}{\gamma}\,\dot w&=-(B_k+\tilde F)\,u-(\alpha B_k+\alpha B_d+\tilde A)\,w .
\end{align}
The eigenvalues are a complex pair if $(B_k+B_d+\tilde F)(B_k+\tilde F)>(\alpha B_d/2)^2$. Their real part is then half the trace:
\begin{equation}
\sigma=-\frac{\gamma}{1+\alpha^2}\left[a+\alpha b+\alpha B_0\right],\qquad B_0=B_k+\frac{B_d}{2}.
\label{sigma}
\end{equation}
The tilt grows when $\sigma>0$. As long as $b>-B_k$, this requires a sufficiently negative $a$. Both torques scale with the current, so write $b=ra$. For $1+\alpha r>0$ the threshold is
\begin{equation}
a_c=-\frac{\alpha B_0}{1+\alpha r}.
\label{threshold}
\end{equation}
The unmixed equation gives $-\alpha B_0$, wrong by the fraction $\alpha r$ of the true threshold. Three cases help in reading this:
\begin{itemize}
\item For $r=0$ the threshold is unaffected. The induced field-like term $-\alpha a$ alters the precession but not the trace.
\item If $b$ is set independently of $a$ and the eigenvalues stay complex, the threshold is $a=-\alpha(B_0+b)$. The relative error of the unmixed value is then of order $b/B_0$, which does not vanish with $\alpha$.
\item For large positive $r$ the field $b$ cancels $B_k$ before the oscillation grows, and (\ref{threshold}) no longer applies. Neglecting $\alpha a$ and $(\alpha B_d/2)^2$, setting $b=-B_k$ at $a=a_c$ gives $\alpha r=B_k/(B_0-B_k)$.
\end{itemize}

\section{A cell on a tantalum channel}

Take an in-plane CoFeB layer with $B_k=30$~mT, $B_d=700$~mT, $\alpha=0.02$, $M_s=1100$~kA/m and thickness $t=1.6$~nm. Then $B_0=380$~mT and $\alpha B_0=7.60$~mT. The last case above sets in at $\alpha r=30/350$, or $r\approx4.3$; the values $r=\pm2$ used here are below it.

A current density $J$ delivers the angular momentum $\hbar\theta J/2e$ per area and time, where $\theta=0.12$ is the magnitude of the damping-like efficiency. The layer holds $M_st/\gamma$ per area. The ratio is the torque rate $\gamma|a|$, so
\begin{equation}
|a|=\frac{\hbar\theta J}{2eM_st},\qquad J=\frac{2eM_st\,|a|}{\hbar\theta}.
\end{equation}
For $r=+2$, $|a_c|=7.60/1.04=7.31$~mT and $J_c=32.6$~MA/cm$^2$ ($3.26\times10^{11}$~A/m$^2$). For $r=-2$, $|a_c|=7.60/0.96=7.92$~mT and $J_c=35.3$~MA/cm$^2$. The unmixed equation gives 33.9~MA/cm$^2$ for both, 4\,\% too high in the first case and 4\,\% too low in the second. Root finding on the eigenvalues of the implicit Gilbert equation confirmed both true thresholds.

These thresholds mark the loss of stability of $+\mathbf p$, not reversal. With $r=-2$ the field $b\mathbf p$ supports the initial state: at 1.5 times the threshold, started from 0.105~rad, the magnet was still precessing after 110~ns, with $m_y$ between $-0.65$ and $0.93$. With $r=+2$ and a current 2\,\% above threshold it had not reversed after 110~ns either. A switching current must therefore be found by integrating the motion.

Between the true and the unmixed threshold the two equations disagree on whether a small tilt grows. With $r=+2$ and $J=33.2$~MA/cm$^2$, $a=-7.448$~mT and $\alpha b=-0.298$~mT. The bracket in (\ref{sigma}) is $-7.448-0.298+7.600=-0.146$~mT, and the tilt grows. Without $\alpha b$ it is $+0.152$~mT, and the tilt decays. Starting from 0.002~rad, the integrated tilt after 40~ns was multiplied by 2.79 in the full equation and by 0.35 in the unmixed one; (\ref{sigma}) predicts 2.79 and 0.34.

Further above threshold, with $r=+2$, the magnet does reverse. At $1.1J_c$, starting from 0.105~rad, the two equations still differed in outcome after 30~ns: in the full equation $m_y$ first changed sign at 19.5~ns and the magnet reversed, while in the unmixed one it was still precessing about $+\mathbf p$. At the higher currents tried, from $1.2J_c$ to $3J_c$, both reversed and the difference was at most one of timing: $m_y$ first changed sign at 8.1 against 10.8~ns at $1.2J_c$, and within 0.01~ns of each other at $2.5J_c$ and $3J_c$. Above about $2.05J_c$ the field $|b|$ exceeds $B_k$ and destabilizes $+\mathbf p$ by itself. At $1.5J_c=48.9$~MA/cm$^2$, starting from 0.105~rad, $m_y$ first changes sign at 3.03~ns in the full equation and at 3.32~ns in the unmixed one, about 10\,\% later. The delay depends on the start: for 101 equally spaced starting tilts from 0.08 to 0.13~rad it ranged from 2 to 25\,\%. From 0.105~rad, both are reversed at 15~ns.

\section{How far the numbers apply to a device}

The parameters are rough typical values for Ta/CoFeB layers; $|r|=2$ was chosen large to make the mixing visible, and its sign is left open. The threshold is nearly proportional to $\alpha$, so a layer with $\alpha=0.01$ would need about half the current. That uncertainty exceeds the 4\,\% from mixing. Real cells also break the assumption of constant temperature. With all current in a 5~nm channel of 200~$\mu\Omega$\,cm and one-dimensional heat flow into the oxide, the stronger pulse heats the cell by about 100~K before $m_y$ changes sign if the heat capacity of the metal layers is neglected, and by about 80~K if it is included. A thermal resistance at the metal--oxide interface, neglected here, would add about 24~K per $10^{-8}$~m$^2$K/W. Longer pulses heat more: with the heat capacity included, the same estimate gives about 130~K for $1.1J_c$ after 19.5~ns, although the heat then spreads farther than the cell is wide and one-dimensional flow is a rough picture. The runs of 30 to 110~ns describe the equation, not a cell at fixed temperature. For a $150\times60$~nm ellipse a rise of 100~K lowers the ratio of the barrier to the thermal energy from 45 at 300~K to 34, even with unchanged magnetic parameters. Thermal agitation, absent from (\ref{gilbert}) and represented here by the starting angle of 0.105~rad alone, also allows reversal below $J_c$ if the pulse is long enough. The Oersted field of the channel, 1.5~mT at the stronger pulse, is 7\,\% of $|b|$; as a field along $\mathbf p$ it enters (\ref{sigma}) multiplied by $\alpha$ and moves the threshold by about 0.3\,\%. Finally, the estimated domain-wall width of 95~nm is not large compared with the 150~nm cell, so reversal may be non-uniform. The single-domain model cannot say how far that moves the threshold.

\section{Choosing the setting}

\textbf{Torques computed at fixed magnetization} belong to the Gilbert form. With $\dot{\mathbf m}=0$, (\ref{gilbert}) reduces to a balance of $\mathbf B$, $a$ and $b$ in which $\alpha$ does not occur. The same holds for coefficients deduced from a static deflection. If the module accepts explicit coefficients, convert with (\ref{AF}); if its torque terms already carry the factor $1/(1+\alpha^2)$, enter $a+\alpha b$ and $b-\alpha a$ instead.

\textbf{Coefficients fitted with an explicit equation} are $A$ and $F$, provided that its field terms carry the factor $1/(1+\alpha^2)$ and its torque terms do not, as in (\ref{explicit}). If the torque terms carry it too, first divide the fitted coefficients by $1+\alpha^2$. Convert them with (\ref{inverse}) before comparing them with computed torques.

\textbf{In a scan over damping}, hold $a$ and $b$ fixed if the question is what damping does under given torques. Holding $A$ and $F$ fixed changes the physical torques along the scan, since $a=A-\alpha F$.

\textbf{If the convention is unclear}, run the opening case: no anisotropy or demagnetizing field, $a=0$, $b>0$, $\alpha>0$, and a start at an angle to the axis of $\mathbf p$. In the sign convention used here, a module that reads Gilbert coefficients lets $\mathbf m$ spiral towards $\mathbf p$. One that reads explicit coefficients keeps the angle constant, apart from the error of the time step. A constant angle does not tell whether the torque terms carry the factor $1/(1+\alpha^2)$; for that, repeat the run at large $\alpha$ and see whether the precession rate is $\gamma b$ or $\gamma b/(1+\alpha^2)$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
gamma = 176.086 rad/(ns T)
Bk = 30 mT, Bd = 700 mT, alpha = 0.02
Ms = 1100 kA/m, thickness = 1.6 nm, theta = 0.12
cell = 150 x 60 nm, T = 300 K
Ta channel = 5 nm, resistivity = 200 uohm cm
oxide: 1.4 W/(m K), 1.6 MJ/(m3 K)
exchange stiffness = 15 pJ/m
largest explicit-implicit mismatch = 1.3e-15 T
Bk + Bd/2 = 380 mT
r = +2: a_c = -7.308 mT, unmixed -7.600 mT
r = +2: J_c = 32.57 MA/cm2, unmixed 33.87 MA/cm2
r = +2: threshold error if unmixed = +4.0 %
r = -2: a_c = -7.917 mT, unmixed -7.600 mT
r = -2: J_c = 35.28 MA/cm2, unmixed 33.87 MA/cm2
r = -2: threshold error if unmixed = -4.0 %
pulse (1.5 x threshold, r = +2): J = 48.85 MA/cm2
pulse Gilbert a = -10.962 mT, b = -21.923 mT
pulse explicit A = -11.395 mT, F = -21.695 mT
slope dA/dalpha = -21.923 mT, dF/dalpha = 10.962 mT
remainder ratio, alpha 0.02 to 0.01 = 3.999
RK4 error after 1 ns: 2 ps 6.15e-07, 1 ps 3.82e-08
observed RK4 order = 4.01
rms deviation over 0.3 ns, unmixed: alpha 0.0002 3.126e-04, 0.0001 1.582e-04
rms deviation over 0.3 ns, first: alpha 0.0002 9.551e-08, 0.0001 2.389e-08
rms deviation ratios: unmixed 1.976, first 3.997
end-point ratio, unmixed: alpha 0.002 to 0.001 1.406, 0.0002 to 0.0001 1.932
between thresholds: a = -7.448 mT, b = -14.896 mT
between thresholds: J = 33.19 MA/cm2
initial tilt = 0.002 rad, duration = 40 ns
tilt factor, full: 2.793, predicted 2.794
tilt factor, unmixed: 0.347, predicted 0.343
barrier = 1.165 eV, barrier/kT = 45.1
rms thermal in-plane angle = 0.105 rad
pulse, full: first m_y < 0 at 3.032 ns, m_y(15 ns) = -1.0000
pulse, unmixed: first m_y < 0 at 3.320 ns, m_y(15 ns) = -1.0000
Oersted field = 1.53 mT, relative to |b| = 7.0 %
heating up to first crossing = 99 K
heat diffusion length = 52 nm
barrier/kT at raised temperature = 33.9
domain-wall width = 95 nm
\end{verbatim}
